# Graded boundary panels for vapour diffusion to absorbing mask windows

## Form of the answer from scaling

A growth precursor diffuses through a still gas layer of height \(H\) onto a surface covered by a mask. The mask has long parallel windows of width \(2a\), repeated with period \(P\). The concentration \(c\) obeys Laplace's equation with constant diffusivity \(D\). It equals \(c_0\) at \(y=H\) and zero in the windows, and no flux enters the mask. Let \(q=D\,\partial c/\partial y\) at \(y=0\) be the flux into the surface and \(\bar q\) its mean over a period.

The problem is linear in \(c_0\), and \(D\) enters only as a factor of the flux. Hence \(\bar q\) is \(Dc_0\) divided by a length, which we write as

\[
\bar q=\frac{Dc_0}{H+\ell}. \tag{1}
\]

The added length \(\ell\) is the price of squeezing the flux into the windows.

Very near a window edge no length remains, so the solution there is a power of the distance \(r\). With the window at angle \(\theta=0\) and the mask at \(\theta=\pi\), the function \(r^\nu\sin\nu\theta\) is harmonic and vanishes on the window. Zero flux on the mask needs \(\cos\nu\pi=0\), and the lowest bounded case is \(\nu=1/2\). The flux on the window is proportional to \(r^{\nu-1}=r^{-1/2}\). With \(f=q/\bar q\) and \(d\) the distance from the edge, \(f\simeq K/\sqrt d\), where \(K^2\) is a length.

Scaling also gives the cost of a coarse mesh. A panel of width \(h_1\) with constant flux cannot follow \(K/\sqrt d\). The resulting error in \(\ell\) is quadratic in \(f\), as shown below, so for small \(h_1\) it must be a number times \(K^2h_1/P\). Uniform panels are therefore first order. Grading shrinks \(h_1\) faster than the panel count grows.

## Integral equation

Place the origin at the centre of a window and let \(k=2\pi m/P\). The even solution with the right value at the top is

\[
c=c_0-\frac{\bar q}{D}(H-y)-\sum_{m\ge1}\frac{q_m}{Dk}\,\frac{\sinh k(H-y)}{\cosh kH}\cos kx .
\]

Its derivative at \(y=0\) reproduces \(q=\bar q+\sum q_m\cos kx\). Setting \(c(x,0)=0\) in the window and multiplying by \(D/\bar q\) gives

\[
\frac{Dc_0}{\bar q}=H+\sum_{m\ge1}\frac{\tanh kH}{k}\,f_m\cos kx,\qquad
f_m=\frac2P\int_{-a}^{a}f(x')\cos kx'\,dx'.
\]

By (1) the sum equals \(\ell\) everywhere in the window. Since \(1-\tanh kH<2e^{-2kH}\), the hyperbolic tangent may be replaced by 1 when \(H\) is well above \(P/4\pi\).

The prefactor is \(2/(Pk)=1/(\pi m)\). Because \(f\) is even, \(\cos kx\cos kx'\) may be replaced by \(\cos k(x-x')\). The real part of \(-\ln(1-e^{i\vartheta})\) gives \(\sum\cos(m\vartheta)/m=-\ln|2\sin(\vartheta/2)|\). Hence

\[
Vf(x)\equiv-\frac1\pi\int_{-a}^{a}f(x')\ln\left|2\sin\frac{\pi(x-x')}{P}\right|dx'=\ell,\qquad \int_{-a}^{a}f\,dx=P. \tag{2}
\]

The unknowns are \(f\) and the number \(\ell\). The height \(H\) has dropped out.

## Closed solution used as reference

Let \(\tau=\sin(\pi x/P)\) and \(s=\sin(\pi a/P)\). Try

\[
f(x)=\frac{\cos(\pi x/P)}{\sqrt{s^2-\tau^2}},\qquad f\,dx=\frac P\pi\frac{d\tau}{\sqrt{s^2-\tau^2}}. \tag{3}
\]

The integral of \(f\) is \((P/\pi)\pi=P\), as required. Averaging the kernel over \(x'\) and \(-x'\), and using \(\sin(A-B)\sin(A+B)=\sin^2A-\sin^2B\), turns the logarithm into \(\tfrac12\ln|2(\tau-\tau')|+\tfrac12\ln|2(\tau+\tau')|\). The two halves contribute equally because the density is even in \(\tau'\).

For the remaining integral put \(\tau=s\cos\varphi\), \(\tau'=s\cos\varphi'\). The product formula for \(\cos\varphi-\cos\varphi'\) and the cosine series above give

\[
\ln|\cos\varphi-\cos\varphi'|=-\ln2-2\sum_{m\ge1}\frac{\cos m\varphi\cos m\varphi'}{m}.
\]

Integration over \(0<\varphi'<\pi\) removes the sum, so \(\int\ln|\tau-\tau'|\,d\tau'/\sqrt{s^2-\tau'^2}=\pi\ln(s/2)\). Therefore \(Vf=-(P/\pi^2)[\pi\ln2+\pi\ln(s/2)]\), or

\[
\ell=\frac P\pi\ln\frac1{\sin(\pi a/P)}. \tag{4}
\]

At \(x=a-d\), \(s^2-\tau^2\simeq 2s\cos(\pi a/P)\,\pi d/P\), which gives \(K^2=P\cot(\pi a/P)/(2\pi)\).

Two limits help in testing code. For narrow windows \(\ell\simeq(P/\pi)\ln(P/\pi a)\), which grows only logarithmically as the window closes. For a narrow mask strip of width \(g=P-2a\), \(\sin(\pi a/P)=\cos(\pi g/2P)\) and \(\ell\simeq\pi g^2/(8P)\): a thin strip hardly impedes the vapour.

## Galerkin equations and the sign of the error

Define \(b(f,g)=\int f\,Vg\,dx\). In Fourier form

\[
b(g,g)=\frac1\pi\sum_{m\ge1}\frac1m\left[\Big(\int g\cos kx\,dx\Big)^2+\Big(\int g\sin kx\,dx\Big)^2\right]\ge0 .
\]

It vanishes only if \(g\) is constant over the period. A function that is zero on the mask must then vanish, so the form is positive definite.

Use constant values \(f_j\) on panels of width \(w_j\), and minimise \(b(f_h,f_h)\) at fixed \(\int f_h\,dx=P\). With \(V_{ij}\) the double integral of the kernel over panels \(i\) and \(j\), this gives

\[
\sum_jV_{ij}f_j=\ell_hw_i,\qquad \sum_jw_jf_j=P. \tag{5}
\]

Multiplying by \(f_i\) and summing gives \(b(f_h,f_h)=P\ell_h\). Since \(Vf=\ell\), also \(b(f_h,f)=b(f,f)=P\ell\). Expanding the square,

\[
\ell_h-\ell=\frac1P\,b(f_h-f,f_h-f)\ge0. \tag{6}
\]

The added length is overestimated and the uptake underestimated. Splitting panels enlarges the trial space and cannot raise \(\ell_h\). By (1), the uptake error relative to the exact uptake is \((\ell_h-\ell)/(H+\ell_h)\).

Explicit Fourier sums confirm (6). For four uniform panels per half window the length error is 2.6146 µm and the energy on the right is 2.6144 µm.

## Convergence orders

Let the nodes lie at edge distances \(d_j=a(j/n)^\beta\), \(\beta\ge1\), with \(n\) panels per half window. Compare \(f_h\) with the panel averages \(p\) of the exact flux. Since \(f_h\) minimises the energy, \(\ell_h-\ell\le b(e,e)/P\) with \(e=f-p\). Below, \(C\) denotes constants that may depend on \(\beta\) and \(a/P\) but not on \(n\).

On each panel \(e\) has zero mean, so a constant may be added to the logarithm to measure distance in panel widths. The self-energy is then at most \(Cs_j^2\), with \(s_1^2=K^2h_1\) at the edge and \(s_j^2=f'^2h_j^4\le CK^2h_j^4/d_j^3\) elsewhere. Adjacent panels interact by at most \(Cs_is_j\), by the Cauchy–Schwarz inequality.

For separated panels let \(E_i\) be the primitive of \(e\) on panel \(i\), zero at both ends. Two integrations by parts give

\[
b(e_i,e_j)=-\frac1\pi\iint E_iE_j\,\frac{(\pi/P)^2}{\sin^2[\pi(x-x')/P]}\,dx\,dx'.
\]

Since \(\int|E_i|dx\le Cs_ih_i\) and \(2a<P\), this is at most \(Cs_is_jh_ih_j/r_{ij}^2\), where \(r_{ij}\) is the gap. The nodes obey \(y^\beta-x^\beta\ge(y-x)y^{\beta-1}\) for \(y\ge x\), so the gap is at least a constant times \(|i-j|\) times the larger panel width. Panels in opposite halves obey the same bound after adding their distances to the centre. The interactions are thus at most \(Cs_is_j/|i-j|^2\). With \(2s_is_j\le s_i^2+s_j^2\) they sum to a multiple of \(\sum s_j^2\).

It remains to insert \(h_j\sim\beta a\,j^{\beta-1}n^{-\beta}\):

\[
\frac{h_j^4}{d_j^3}\sim\beta^4a\,j^{\beta-4}n^{-\beta}. \tag{7}
\]

The sum over \(j\) converges for \(\beta<3\), is \(\ln n\) for \(\beta=3\), and grows as \(n^{\beta-3}\) for \(\beta>3\). The error is therefore bounded by \(n^{-\beta}\), \(n^{-3}\ln n\) and \(n^{-3}\) respectively.

These powers cannot be improved. Take a smooth function \(g=G(d/h_1)\) supported in the edge panel with \(\int g\,dx=0\). The Fourier form of the Cauchy–Schwarz inequality gives \((\int(f-f_h)g\,dx)^2\le C\,b(f-f_h,f-f_h)\sum m|g_m|^2\), and the last sum stays bounded as \(h_1\to0\). The constant \(f_h\) drops out, leaving \(\int fg\,dx\propto K\sqrt{h_1}\). So the error is at least a constant times \(K^2h_1/P\), which is \(n^{-1}\) for uniform panels. Similar functions on about \(n\) interior panels give \(\int fg\,dx\sim n^{-1}\) and \(\sum m|g_m|^2\le Cn\), hence a floor of \(n^{-3}\) for each grading.

## Scheme

Write the kernel as \(\ln|2\sin(\pi u/P)|=\ln|u|+R(u)\), where \(R(u)=\ln[(2/u)\sin(\pi u/P)]\) is smooth for \(|u|<P\). With \(L(u)=\tfrac12u^2\ln|u|-\tfrac34u^2\), for which \(L''=\ln|u|\), the logarithm integrates over panels \([x_i,y_i]\) and \([x_j,y_j]\) to

\[
I_{ij}=L(y_i-x_j)-L(x_i-x_j)-L(y_i-y_j)+L(x_i-y_j).
\]

```
input a, P, n, beta, slip          # slip = 0: perfect absorber
left nodes:  a*(j/n)^beta - a,  j = 0..n;  mirror them
for each pair of panels i, j:
    R_ij = 8 x 8 point Gauss integral of R
    if |i-j| <= 5:  I_ij = four-term formula, L(0) = 0
    else:           I_ij = 8 x 8 point Gauss integral of ln|u|
    V_ij = -(I_ij + R_ij)/pi
V_ii += slip*w_i
S_ij = V_ij/sqrt(V_ii*V_jj)
solve S t = w_i/sqrt(V_ii);   z_i = t_i/sqrt(V_ii)
ell = P/sum(w_i*z_i);   f_i = ell*z_i
```

**Cost.** For \(N=2n\) panels, assembly takes of order \(64N^2\) kernel evaluations and a dense solve of order \(N^3\) operations. Using the even symmetry would halve the number of unknowns.

**Stability.** The four-term formula subtracts nearly equal numbers when the gap is much larger than the panels, which is why far pairs use quadrature. Diagonal entries scale roughly as \(w_i^2\). At \(n=16\), \(\beta=4\), the widths run from \(4.6\times10^{-4}\) to 6.8 µm, so the scaling to \(S\) removes a spread of about eight decades. Nodes near \(x=-a\) are rounded at the floating-point spacing of \(a\), so \(n^{-\beta}\) must stay far above machine precision.

**Failure modes.** The form loses definiteness when the window fills the period, because the constant flux then has zero energy. Near that limit \(R\) is almost singular between the two outermost panels, so its Gauss rule loses accuracy once the mask strip \(g\) is much narrower than those panels. If \(H\) is comparable with \(P/4\pi\), restore the factor \(\tanh kH\) in the kernel series. Its weights are positive, so the argument behind (6) still holds. For perfect absorption the largest panel flux must not be reported as a growth rate, for the reason given next.

## Uniform and graded panels compared

Take \(2a=60\) µm, \(P=300\) µm and \(H=1000\) µm. Formula (4) gives \(\ell=112.14\) µm. A finite-volume solution of the gas in a cell one period high, extrapolated in grid size, gives 112.13 µm. The errors \(\ell_h-\ell\), in µm, are:

| \(n\) | \(\beta=1\) | \(\beta=2\) | \(\beta=3\) | \(\beta=4\) |
|---|---|---|---|---|
| 16 | 0.662 | 0.0440 | 0.00586 | 0.00348 |
| 64 | 0.166 | 0.00277 | 0.000122 | 0.0000564 |

Between \(n=32\) and 64 the measured orders are 1.00, 2.00, 2.81 and 2.98. For \(\beta=3\), a pure \(n^{-3}\ln n\) law would give \(3-\log_2(6/5)=2.74\); an added \(n^{-3}\) term can move the order towards 3.

Extrapolating the first-order law, uniform panels match the graded result at \(n=16\), \(\beta=4\) when \(n=64\times0.1658/0.00348\approx3050\). That is 190 times as many unknowns, and with a dense solve about seven million times the work.

Whether this matters depends on the quantity wanted. At \(n=16\) the relative uptake error is \(0.662/1112.8=5.9\times10^{-4}\) for uniform panels and \(3.1\times10^{-6}\) for \(\beta=4\). The uniform mesh is good enough for total uptake here, since the error is quadratic and \(H\) dominates the resistance.

The edge profile is another matter. The share of uptake landing within 1 µm of the two edges follows from (3):

\[
1-\frac2\pi\arcsin\frac{\sin[\pi(a-1\,\mu\mathrm m)/P]}{\sin(\pi a/P)}=0.162 .
\]

At \(n=16\) the graded mesh gives 0.162 and the uniform one 0.122, which is 25% too low. The uniform edge panel is 1.875 µm wide. Inside it the computed uptake grows as \(d\), not \(\sqrt d\), which alone would give a factor \(\sqrt{1/1.875}=0.73\).

By scaling, the edge panel value behaves as \(K/\sqrt{h_1}\). Doubling \(n\) from 32 to 64 raises it from 25.7 to 36.3 on the uniform mesh, close to a factor \(\sqrt2\). For \(\beta=4\), \(h_1\) shrinks sixteenfold and the value rises by a factor 4.00, from 5571 to 22285. Such numbers describe the mesh.

## Finite capture removes the singularity

Let the window absorb at a finite rate, \(q=kc\), where \(k\) now denotes the surface rate. Then \(c(x,0)=q/k\), and repeating the derivation of (2) gives

\[
Vf+\lambda f=\ell_\lambda,\qquad \lambda=D/k .
\]

The Galerkin matrix gains \(\lambda w_i\) on its diagonal. The error energy in (6) gains \(\lambda\int(f_h-f)^2dx\), which constant panels reduce only as \(n^{-2}\). The orders derived above therefore apply to perfect absorption; for \(\lambda>0\) the length error cannot fall faster than \(n^{-2}\), and grading helps mainly while uniform panels would be wider than \(\lambda\). Since \(c\le c_0\), the flux cannot exceed \(kc_0\), so the edge value is finite. First-order perturbation theory in \(\lambda\) fails: it needs \(\int f^2dx\), which diverges logarithmically for \(f\sim K/\sqrt d\). A safe lower bound follows from the minimum principle and \(\int f^2dx\ge P^2/2a\), namely \(\ell_\lambda\ge\ell+\lambda P/2a\).

Kinetic theory relates \(k\) to the sticking probability \(\sigma\). The incoming and outgoing one-way fluxes differ by \(q\) and average \(c\bar v/4\), with \(\bar v\) the mean thermal speed. The incoming flux is thus \(c\bar v/4+q/2\). Setting \(q=\sigma(c\bar v/4+q/2)\) gives

\[
k=\frac{\sigma}{1-\sigma/2}\,\frac{\bar v}{4}.
\]

## Growth rates for an InP-like case

Take rough values for selective-area vapour epitaxy of InP near atmospheric pressure: 900 K, \(D=2\) cm²/s, 0.005 Torr of precursor at the top of the layer, a molecular mass of 130 g/mol and a lattice constant \(a_L=0.59\) nm. Four indium atoms per cubic cell occupy \(\Omega=a_L^3/4\) each. Without a mask the rate is \(Dc_0\Omega/H\) with \(c_0=p/k_BT\), which is 1.98 µm/h.

For perfect absorption the mask reduces the period mean to \(1.983\times1000/1112.1=1.78\) µm/h. Concentrated into one fifth of the area, this is 8.92 µm/h on average in the window. The centre grows at 5.77 µm/h and a point 1 µm from the edge at 21.8 µm/h.

With \(\bar v=383\) m/s, finite capture changes this as follows; uptake loss is relative to the perfect absorber.

| \(\sigma\) | \(D/k\) (µm) | \(\ell_\lambda\) (µm) | uptake loss | edge (µm/h) | centre (µm/h) |
|---|---|---|---|---|---|
| 1 | 1.04 | 119.7 | 0.67% | 38.6 | 6.05 |
| 0.1 | 19.9 | 219.5 | 8.8% | 11.4 | 7.15 |

The finite-volume gas solution gives 219.6 µm for \(\sigma=0.1\). From \(\sigma=1\) to 0.1 the centre rate rises, although total uptake falls, because vapour not taken at the edges remains available further in. For much weaker capture the centre must slow as well, since the flux cannot exceed \(kc_0\). The edge rates are converged: between \(n=32\) and 64 at \(\beta=4\) the edge value of \(f\) changes by less than 1%.

Against a real reactor, perfect absorption fails near the edge. It replaces a finite rate of 11 or 39 µm/h by infinity, while moving total uptake by less than 10% for these two sticking values. Reduced-pressure growth makes this worse, since \(D\), and with it \(D/k\), varies inversely with pressure. At fixed period, total uptake is also more sensitive for windows narrower than the 60 µm chosen here. The diffusion law itself fails within the gas relaxation length \(3D/\bar v\approx1.6\) µm, so the edge rate for \(\sigma=1\), the rate 1 µm from the edge and the shares of the 1 µm strips are only indicative. Surface migration over about 1 µm, a rough figure, could redistribute the uptake found in the edge strips, which is 16% for perfect absorption and less for finite capture. Facets that form during growth are not included. The mask is taken to stay free of deposit; nucleation on a wide mask, and migration along the mask into the window, are left out and can matter in real growth.

The other neglected effects act mainly on the absolute rate. With a flow \(U=0.2\) m/s at the top of the layer, falling linearly to zero at the surface, the Péclet number on the scale of one period is \((U/H)P^2/D=0.09\). On the scale of the layer \(UH/D=1\), so \(H\) should be read as an effective thickness. For an assumed 200 K drop across the layer, thermal diffusion with a factor of order one would change the concentration by roughly 20% in a layer without uptake; its effect on the uptake is about half of that, because the drift is proportional to the concentration, which falls nearly to zero at the surface. With \(D\propto T^{1.75}\), a linear estimate gives a change in \(D\) of roughly 40% over the same layer, but of only 2% within \(P/2\pi\) of the surface, where the pattern is felt. The gas density varies as \(1/T\) and offsets part of this: at fixed mole fraction the flux follows a product proportional to \(T^{0.75}\), and the rate changes by somewhat less than 10%. The finite-height correction to the kernel, of relative order \(10^{-18}\), is negligible. The numerical output below gives the remaining mesh data.

## Values computed for the example and the checks

```
window 60 um, period 300 um, layer 1000 um
T 900 K, D 2.0 cm2/s, precursor 0.005 Torr
molar mass 130 g/mol, lattice 0.59 nm
added length, formula: 112.1430 um
added length, gas grid extrapolated: 112.1326 um
errors of added length in um; n = panels per half window
beta=1  n=8: 1.318e+00  n=16: 6.616e-01  n=32: 3.314e-01  n=64: 1.658e-01
beta=2  n=8: 1.742e-01  n=16: 4.402e-02  n=32: 1.106e-02  n=64: 2.774e-03
beta=3  n=8: 3.913e-02  n=16: 5.855e-03  n=32: 8.535e-04  n=64: 1.219e-04
beta=4  n=8: 2.674e-02  n=16: 3.480e-03  n=32: 4.454e-04  n=64: 5.637e-05
beta=1 order n=32 to 64: Galerkin 0.999, panel averages 0.998
beta=2 order n=32 to 64: Galerkin 1.996, panel averages 1.996
beta=3 order n=32 to 64: Galerkin 2.807, panel averages 2.823
beta=4 order n=32 to 64: Galerkin 2.982, panel averages 3.043
n=4 beta=1: length error 2.61459 um, Fourier energy 2.61436 um
n=4 beta=4: length error 0.20245 um, Fourier energy 0.20223 um
n=16 beta=1: edge panel 1.875e+00 um, widest 1.875 um
n=16 beta=1: relative uptake error 5.95e-04
n=16 beta=4: edge panel 4.578e-04 um, widest 6.826 um
n=16 beta=4: relative uptake error 3.13e-06
uniform n to match beta=4, n=16 (extrapolated): 3050
edge f, uniform: n=32 25.70, n=64 36.27, ratio 1.4111
edge f, beta=4: n=32 5571.2, n=64 22284.9, ratio 4.0000
uptake share in outer 1 um strips: exact 0.1622, uniform 0.1217, beta=4 0.1623 (n=16)
growth rate without mask: 1.983 um/h
mean over period 1.783 um/h, mean in window 8.916 um/h
perfect absorber: centre 5.771 um/h, 1 um from edge 21.848 um/h
mean thermal speed 382.9 m/s, gas relaxation length 1.57 um
sticking 1.0: D/k 1.04 um, added length 119.68 um, uptake loss 0.67 %
sticking 1.0: edge 38.60 um/h, centre 6.05 um/h
sticking 0.1: D/k 19.85 um, added length 219.51 um, uptake loss 8.80 %
sticking 0.1: edge 11.37 um/h, centre 7.15 um/h
gas grid added length, sticking 0.1: 219.61 um
flow 0.2 m/s at layer top: Peclet number 0.090
temperature drop 200 K, Soret factor 1.0: Soret exponent 0.222
relative change of D (power 1.75): layer 0.389, within P/(2 pi) 0.0186
finite-height change of first kernel term: 1.3e-18
```
